# Area, Maximum and Zero of a Fano Profile: a program that tests the result

```python
# Result under test: for the Fano profile
#   sigma(E) = sigma0 * (q + eps)^2 / (1 + eps^2),  eps = (E - Er)/(Gamma/2),
# the excess over sigma0, integrated between symmetric limits, tends to
#   sigma0 * (pi*Gamma/2) * (q^2 - 1);
# the maximum is at eps = 1/q (q nonzero) and the zero at eps = -q.
# Er: resonance energy, Gamma: full width, q: shape parameter,
# sigma0: background cross section. Hartree atomic units.
# The profile itself is tested by diagonalizing one discrete state coupled
# (strength V) to a flat continuum of half-width W, with dipole amplitudes
# d_phi (discrete state) and d_c (energy-normalized continuum).
import numpy as np
from scipy import constants
from scipy.integrate import quad
from scipy.optimize import minimize_scalar

Er, Gamma, q0, sigma0, W = 2.0, 0.004, -2.0, 0.05, 0.4
half = Gamma / 2


def profile(eps, q):
    return (q + eps)**2 / (1 + eps**2)


def window_excess(func, a, b):
    """Integral of func - 1 from a to b, by piecewise quadrature."""
    inner = [p for p in (-1000, -100, -10, -2, 2, 10, 100, 1000) if a < p < b]
    edges = [a] + inner + [b]
    return sum(quad(lambda x: func(x) - 1, lo, hi, epsabs=1e-9, limit=200)[0]
               for lo, hi in zip(edges[:-1], edges[1:]))


def refine_extremum(q, sign):
    """Global search on a grid, then refinement; sign=+1 finds a maximum."""
    grid = np.linspace(-20, 20, 40001)
    k = int(np.argmax(sign * profile(grid, q)))
    found = minimize_scalar(lambda x: -sign * profile(x, q),
                            bounds=(grid[k - 1], grid[k + 1]),
                            method="bounded", options={"xatol": 1e-10})
    return found.x, profile(found.x, q)


print("INPUT")
print(f"Er = {Er:.3f} hartree, Gamma = {Gamma:.4f} hartree")
print(f"q = {q0:.1f}, sigma0 = {sigma0:.3f} a0^2, W = {W:.2f} hartree")

# Extrema, found by search
print("EXTREMA BY SEARCH (dimensionless)")
for q in (-2.0, -0.4, 0.5, 1.0, 3.0):
    top, height = refine_extremum(q, +1)
    low, depth = refine_extremum(q, -1)
    assert abs(top - 1 / q) < 1e-5 and abs(height - 1 - q**2) < 1e-9
    assert abs(low + q) < 1e-5 and depth < 1e-9
    print(f"q={q:5.1f}: max at {top:8.4f}, height {height:7.4f}, "
          f"zero at {low:8.4f}")
grid = np.linspace(-50, 50, 10001)
window_dip = profile(grid, 0.0)
assert window_dip.max() < 1 and np.argmax(window_dip) in (0, len(grid) - 1)

# Area between symmetric limits, from the profile itself
print("SYMMETRIC AREA OF f-1 OVER eps, DIVIDED BY pi")
for q in (-2.0, 0.0, 0.5, 1.0, 3.0):
    area = quad(lambda x: profile(x, q) + profile(-x, q) - 2,
                0, np.inf, epsabs=1e-7)[0]
    assert abs(area - np.pi * (q**2 - 1)) < 1e-5
    print(f"q={q:5.1f}: {area / np.pi + 0.0:8.4f}")

# Unequal windows


def fano(x):
    return profile(x, q0)


for a, b in ((3.0, 7.0), (20.0, 20.0), (100.0, 200.0)):
    law = ((q0**2 - 1) * (np.arctan(a) + np.arctan(b))
           + q0 * np.log((1 + b**2) / (1 + a**2)))
    assert abs(window_excess(fano, -a, b) - law) < 1e-6
big = 1e4
limit_area = np.pi * (q0**2 - 1)
shifted = window_excess(fano, -big + 3, big + 3)
lopsided = window_excess(fano, -big, 2 * big)
# remaining differences are of order 1/big
assert abs(shifted - limit_area) < 5e-3
assert abs(lopsided - limit_area - 2 * q0 * np.log(2)) < 1e-3
print("WINDOWS FOR q = -2: AREA OF f-1 OVER eps")
print(f"symmetric limit           : {limit_area:.4f}")
print(f"-10000 to 10000, moved +3 : {shifted:.4f}")
print(f"-10000 to 20000           : {lopsided:.4f}")

# Excess of the Fano profile integrated to 20 half-widths either side of Er
reach = 20 * half
energy_area = quad(lambda E: sigma0 * profile((E - Er) / half, q0) - sigma0,
                   Er - reach, Er + reach, points=[Er - half, Er + half],
                   epsabs=1e-12, limit=300)[0]
total_area = sigma0 * np.pi * Gamma / 2 * (q0**2 - 1)
assert abs(energy_area / total_area - 2 / np.pi * np.arctan(20)) < 1e-6
hartree_eV = constants.value("Hartree energy in eV")
bohr2_Mb = constants.value("Bohr radius")**2 / 1e-22
print("WORKED EXAMPLE")
print(f"maximum at E = {Er + half / q0:.4f} hartree")
print(f"zero at E    = {Er - half * q0:.4f} hartree")
print(f"peak cross section = {sigma0 * (1 + q0**2):.4f} a0^2")
print(f"excess, window +-{reach:.3f} hartree = "
      f"{energy_area:.4e} a0^2 hartree")
print(f"excess, symmetric limit = {total_area:.4e} a0^2 hartree")
print(f"the same = {total_area * bohr2_Mb * hartree_eV:.4f} Mb eV")

# Microscopic model: discrete state plus discretized flat continuum
V = np.sqrt(Gamma / (2 * np.pi))
d_c = np.sqrt(sigma0 / (4 * np.pi**2 * constants.fine_structure * Er))
d_phi = q0 * np.pi * V * d_c
N = 2000
spacing = 2 * W / N
levels = -W + (np.arange(N) + 0.5) * spacing  # measured from Er
H = np.diag(np.concatenate(([0.0], levels)))
H[0, 1:] = H[1:, 0] = V * np.sqrt(spacing)
energies, states = np.linalg.eigh(H)
dipole = np.concatenate(([d_phi], np.full(N, d_c * np.sqrt(spacing))))
amplitude = dipole @ states
strength = amplitude**2
eps_n = energies / half
density = strength[1:-1] / ((energies[2:] - energies[:-2]) / 2) / d_c**2
eps_mid = eps_n[1:-1]
near = np.abs(eps_mid) < 6


def band_profile(eps):
    """Strength over d_c^2 for a continuum of finite half-width W."""
    x = eps * half / W
    lam = (np.log1p(x) - np.log1p(-x)) / np.pi
    return (q0 + eps)**2 / (1 + (eps - lam)**2)


error_band = np.max(np.abs(density - band_profile(eps_mid))[near])
error_fano = np.max(np.abs(density - fano(eps_mid))[near])
# level spacing limits the first, the finite band the second
assert error_band < 0.01
assert error_fano < 0.03
close = np.abs(eps_n) < 10
ratio = amplitude[close] / states[0, close]
zero_diag = np.interp(0.0, ratio, eps_n[close])
assert abs(zero_diag + q0) < 1e-6
peak = np.argmax(np.where(near, density, 0))
assert abs(eps_mid[peak] - 1 / q0) < spacing / half
print(f"DIAGONALIZATION, {N} continuum levels")
print(f"V = {V:.5f} hartree^(1/2)")
print(f"d_c = {d_c:.5f} a0 hartree^(-1/2), d_phi = {d_phi:.5f} a0")
print(f"level spacing = {spacing:.5f} hartree = {spacing / half:.2f} in eps")
print(f"largest deviation from Fano f, |eps|<6: {error_fano:.4f}")
print(f"largest deviation from finite-band form: {error_band:.4f}")
print(f"strongest level: eps = {eps_mid[peak]:.3f}, f = {density[peak]:.3f}")
print(f"zero of the amplitude: eps = {zero_diag:.5f}")

# Excess strength as the window widens, in units of d_c^2*pi*Gamma/2
unit = d_c**2 * np.pi * Gamma / 2
cumulative = np.cumsum(strength) - strength / 2
print("EXCESS / (d_c^2 pi Gamma/2): levels, finite band, Fano")
for reach_eps in (20, 50, 100):
    w = reach_eps * half
    inside = (np.interp(w, energies, cumulative)
              - np.interp(-w, energies, cumulative))
    from_levels = (inside - 2 * w * d_c**2) / unit
    from_band = window_excess(band_profile, -reach_eps, reach_eps) / np.pi
    from_fano = window_excess(fano, -reach_eps, reach_eps) / np.pi
    assert abs(from_levels - from_band) < 0.01
    print(f"|eps|<{reach_eps:3d}: {from_levels:.4f}, {from_band:.4f}, "
          f"{from_fano:.4f}")
edge = W / half
whole_levels = (strength.sum() - 2 * W * d_c**2) / unit
whole_band = window_excess(band_profile, -edge, edge) / np.pi
assert abs(whole_band - q0**2) < 1e-4
print(f"whole band: {whole_levels:.4f}, {whole_band:.4f}")
spread = 4 / np.pi**2 * quad(
    lambda x: (np.log1p(x) - np.log1p(-x)) / x, 0, 1)[0]
assert abs(spread - 1) < 1e-6
print(f"part spread over the band by 2*lambda/eps: {spread:.4f}")

print("every check passed")
```

Output:

```
INPUT
Er = 2.000 hartree, Gamma = 0.0040 hartree
q = -2.0, sigma0 = 0.050 a0^2, W = 0.40 hartree
EXTREMA BY SEARCH (dimensionless)
q= -2.0: max at  -0.5000, height  5.0000, zero at   2.0000
q= -0.4: max at  -2.5000, height  1.1600, zero at   0.4000
q=  0.5: max at   2.0000, height  1.2500, zero at  -0.5000
q=  1.0: max at   1.0000, height  2.0000, zero at  -1.0000
q=  3.0: max at   0.3333, height 10.0000, zero at  -3.0000
SYMMETRIC AREA OF f-1 OVER eps, DIVIDED BY pi
q= -2.0:   3.0000
q=  0.0:  -1.0000
q=  0.5:  -0.7500
q=  1.0:  -0.0000
q=  3.0:   8.0000
WINDOWS FOR q = -2: AREA OF f-1 OVER eps
symmetric limit           : 9.4248
-10000 to 10000, moved +3 : 9.4218
-10000 to 20000           : 6.6517
WORKED EXAMPLE
maximum at E = 1.9990 hartree
zero at E    = 2.0040 hartree
peak cross section = 0.2500 a0^2
excess, window +-0.040 hartree = 9.1250e-04 a0^2 hartree
excess, symmetric limit = 9.4248e-04 a0^2 hartree
the same = 0.7182 Mb eV
DIAGONALIZATION, 2000 continuum levels
V = 0.02523 hartree^(1/2)
d_c = 0.29458 a0 hartree^(-1/2), d_phi = -0.04670 a0
level spacing = 0.00040 hartree = 0.20 in eps
largest deviation from Fano f, |eps|<6: 0.0171
largest deviation from finite-band form: 0.0027
strongest level: eps = -0.567, f = 4.994
zero of the amplitude: eps = 2.00000
EXCESS / (d_c^2 pi Gamma/2): levels, finite band, Fano
|eps|< 20: 2.9889, 2.9889, 2.9046
|eps|< 50: 3.1699, 3.1699, 2.9618
|eps|<100: 3.4038, 3.4038, 2.9809
whole band: 4.0000, 4.0000
part spread over the band by 2*lambda/eps: 1.0000
every check passed
```
